# The forbidden 200 spot of silicon in two zone axes: verification in Python

```python
"""Double diffraction into the forbidden 200 beam of the diamond structure.

Result under test: 200 = (1,1,-1) + (1,-1,1) feeds the 200 beam in the [011]
zone, while in the [001] zone with l = 0 beams only its amplitude is zero.
Hartree atomic units. Symbols:
  a        cubic lattice parameter        Z, R   atomic charge, screening length
  V_g      Fourier coefficient of the electron's potential energy
  k, gamma relativistic wave number and Lorentz factor of the fast electron
  K        transverse part of the incident wave vector, in units of 2 pi / a
  t        crystal thickness
Beam equation: i d(phi)/dz = M phi, with
  M_gh = (2 pi/a)^2 (|K+g|^2 - |K|^2)/(2k) delta_gh + (gamma/k) V_(g-h),
with g in the same units as K and mean potential 0.
The model crystal has round parameters; it is not a fit to silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import k0

a, Z, R, kinetic = 10.0, 14.0, 0.5, 4000.0
c = 1.0 / const.fine_structure
gamma = 1.0 + kinetic / c**2
k = np.sqrt(2.0 * kinetic + (kinetic / c)**2)
b = 2.0 * np.pi / a
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_kev = const.physical_constants["Hartree energy in eV"][0] / 1e3

fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 8.0
bonds = np.vstack([fcc + d for d in tetra])


def structure_factor(g, sites=atoms):
    g = np.asarray(g, float)
    total = np.zeros(g.shape[:-1], complex)
    for site in sites:
        total += np.exp(-2j * np.pi * (g @ site))
    return total


def atom_transform(q2):
    return -4.0 * np.pi * Z / (q2 + 1.0 / R**2)


def potential(g):
    g = np.asarray(g, float)
    n2 = np.sum(g**2, axis=-1)
    value = atom_transform(b**2 * n2) * structure_factor(g) / a**3
    return np.where(n2 == 0, 0.0, value)


def beam_matrix(beams, K):
    K = np.asarray(K, float)
    M = gamma / k * potential(beams[:, None, :] - beams[None, :, :])
    shift = np.sum((beams + K)**2, axis=1) - np.sum(K**2)
    return M + np.diag(b**2 * shift / (2.0 * k))


def position(beams, g):
    return int(np.flatnonzero(np.all(beams == np.array(g), axis=1))[0])


def amplitude(beams, K, thickness, target=(2, 0, 0)):
    energy, vec = np.linalg.eigh(beam_matrix(beams, K))
    weight = vec[position(beams, target)] * vec[position(beams, (0, 0, 0))].conj()
    return np.exp(-1j * np.outer(thickness, energy)) @ weight


def zone_011(limit):
    m = int(np.sqrt(limit)) + 1
    return np.array([(h, j, -j) for h in range(-m, m + 1)
                     for j in range(-m, m + 1)
                     if (h - j) % 2 == 0 and h*h + 2*j*j <= limit])


def zone_001(limit):
    m = int(np.sqrt(limit)) + 1
    return np.array([(h, j, 0) for h in range(-m, m + 1)
                     for j in range(-m, m + 1)
                     if h % 2 == 0 and j % 2 == 0 and h*h + j*j <= limit])


# Atomic Fourier transform by radial quadrature
for q in (0.7, b * np.sqrt(3), 3.0):
    radial = quad(lambda r: -4*np.pi*Z*np.exp(-r/R)*np.sin(q*r)/q, 0, 40*R,
                  limit=300)[0]
    assert abs(radial / atom_transform(q*q) - 1) < 1e-7

# Selection rule against the explicit sum over eight atoms
for h in range(-5, 6):
    for j in range(-5, 6):
        for l in range(-5, 6):
            unmixed = h % 2 == j % 2 == l % 2
            rule = 4 * (1 + (1, -1j, -1, 1j)[(h+j+l) % 4]) if unmixed else 0
            assert abs(structure_factor((h, j, l)) - rule) < 1e-11
F111, F200 = structure_factor((1, 1, -1)), structure_factor((2, 0, 0))
bond200 = structure_factor((2, 0, 0), bonds)
bond222 = structure_factor((2, 2, 2), bonds)
assert abs(bond200) < 1e-12 and abs(bond222) > 1


def fewest_scatterings(axis, box=8):
    """Breadth-first search over allowed steps inside one zone."""
    cells = [(h, j, l) for h in range(-box, box+1) for j in range(-box, box+1)
             for l in range(-box, box+1)
             if h*axis[0] + j*axis[1] + l*axis[2] == 0]
    strength = np.abs(structure_factor(np.array(cells)))
    steps = [g for g, s in zip(cells, strength) if s > 1e-8 and any(g)]
    inside, seen, front, count = set(cells), {(0, 0, 0)}, [(0, 0, 0)], 0
    while front:
        count += 1
        new = set()
        for p in front:
            for s in steps:
                r = (p[0]+s[0], p[1]+s[1], p[2]+s[2])
                if r in inside and r not in seen:
                    new.add(r)
        if (2, 0, 0) in new:
            return count
        seen |= new
        front = list(new)
    return None


steps_011, steps_001 = fewest_scatterings((0, 1, 1)), fewest_scatterings((0, 0, 1))
assert steps_011 == 2 and steps_001 is None

# Four-beam model at the 200 Bragg tilt: closed form against diagonalization
four = np.array([(0, 0, 0), (1, 1, -1), (1, -1, 1), (2, 0, 0)])
tilt = np.array([-1.0, 0.0, 0.0])
V111, V022 = potential((1, 1, -1)), potential((0, 2, -2))
u, W = gamma / k * V111, (gamma / k * V022).real
delta = b**2 / (2*k) + W
Omega = np.sqrt(delta**2 / 4 + 4 * abs(u)**2)
scan = np.arange(0.0, 1001.0, 5.0)


def four_beam(t):
    sym = np.exp(-0.5j*delta*t) * (np.cos(Omega*t)
                                   + 0.5j*delta/Omega*np.sin(Omega*t))
    return 0.25 * np.abs(sym - 1)**2


assert np.allclose(np.abs(amplitude(four, tilt, scan))**2, four_beam(scan),
                   atol=1e-11)
t_small = 5.0
thin_ratio = abs(amplitude(four, tilt, [t_small])[0])**2 / (abs(u)*t_small)**4
assert abs(thin_ratio - 1) < 0.01
one_route = np.abs(amplitude(four[[0, 1, 3]], tilt, [t_small])[0])**2
route_gain = abs(amplitude(four, tilt, [t_small])[0])**2 / one_route
assert abs(route_gain - 4) < 0.05

# Sum over all two-step routes against a real-space integral
hh, jj = np.meshgrid(np.arange(-199, 202), np.arange(-200, 201), indexing="ij")
routes = np.stack([hh, jj, -jj], axis=-1)
route_sum = np.sum(potential(routes) * potential(np.array([2, 0, 0]) - routes))
pair_sum = 2 * V111**2
opposing = 4 * potential((3, 1, -1)) * potential((-1, -1, 1))
assert (opposing / pair_sum).real < 0
nx, ny, width = 240, 168, a / np.sqrt(2)
x, y = np.meshgrid((np.arange(nx)+.5)*a/nx, (np.arange(ny)+.5)*width/ny,
                   indexing="ij")
columns = [(0, 0), (a/4, 0), (a/2, width/2), (3*a/4, width/2)]
projected, self_square = np.zeros_like(x), np.zeros_like(x)
for cx, cy in columns:
    single = np.zeros_like(x)
    for ix in (-2, -1, 0, 1, 2):
        for iy in (-2, -1, 0, 1, 2):
            dist = np.hypot(x-cx-ix*a, y-cy-iy*width)
            piece = -2*Z*k0(dist/R)/width
            single += piece
            self_square += piece**2
    projected += single
wave = np.exp(-2j*b*x)
space_sum = np.mean(projected**2 * wave)
self_part = np.mean(self_square * wave)
assert abs(space_sum / route_sum - 1) < 0.02
assert abs(self_part) < 1e-6 * abs(space_sum)

# Many-beam propagation in the [011] zone
beams = zone_011(324)
axis = np.zeros(3)
I_axis = np.abs(amplitude(beams, axis, scan))**2
I_tilt = np.abs(amplitude(beams, tilt, scan))**2
I_111 = np.abs(amplitude(beams, axis, scan, (1, 1, -1)))**2
I_large = np.abs(amplitude(zone_011(576), axis, scan))**2
basis_error = np.max(np.abs(I_large - I_axis))
assert basis_error < 0.05 * I_axis.max()
assert I_axis.max() > 1e-4 and I_tilt.max() > 1e-4
t_thin = 0.02
basis_sum = np.sum(potential(beams) * potential(np.array([2, 0, 0]) - beams))
expected = -0.5 * (t_thin*gamma/k)**2 * basis_sum
assert abs(amplitude(beams, axis, [t_thin])[0] / expected - 1) < 0.02

# Remove intermediate beams
even = beams[beams[:, 0] % 2 == 0]
I_even = np.abs(amplitude(even, axis, scan))**2
assert I_even.max() < 1e-20
no111 = beams[np.sum(beams**2, axis=1) != 3]
I_no111 = np.abs(amplitude(no111, axis, scan))**2

# Zero-order [001] zone, on axis and at two tilts
flat = zone_001(324)
I_flat = max(np.max(np.abs(amplitude(flat, K, scan))**2)
             for K in (axis, tilt, np.array([-1.0, 0.3, 0.0])))
I_220 = np.max(np.abs(amplitude(flat, axis, scan, (2, 2, 0)))**2)
assert I_flat < 1e-20 and I_220 > 1e-3

# Routes through the neighbouring layers of the [001] zone
upper = np.array([(1, s, l) for s in (1, -1) for l in (1, -1)])
products = potential(upper) * potential(np.array([2, 0, 0]) - upper)
assert np.min(np.abs(products)) > 1e-3
assert abs(products.sum()) < 1e-12

print(f"lattice parameter a = {a:.1f} bohr = {a*bohr_nm:.4f} nm")
print(f"atomic charge Z = {Z:.0f}; screening length R = {R:.2f} bohr")
print(f"kinetic energy = {kinetic:.0f} hartree = {kinetic*hartree_kev:.1f} keV")
print(f"Lorentz factor = {gamma:.4f}; wave number k = {k:.3f} 1/bohr")
print(f"structure factor sum, (1,1,-1): {F111.real:.3f} {F111.imag:+.3f} i")
print(f"structure factor magnitude, 200: {abs(F200):.1e}")
print(f"bond-centre sum magnitude, 200: {abs(bond200):.1e}; 222: {abs(bond222):.2f}")
print(f"fewest scatterings to 200 in [011]: {steps_011}; in [001], l=0: {steps_001}")
print(f"|V_111| = {abs(V111):.5f} hartree; V_022 = {V022.real:.5f} hartree")
print(f"|u| = {abs(u):.6f} 1/bohr; W = {W:.6f} 1/bohr")
print(f"delta = {delta:.6f} 1/bohr; Omega = {Omega:.6f} 1/bohr")
t_pi = np.pi / Omega
print(f"four-beam thickness pi/Omega = {t_pi:.1f} bohr = {t_pi*bohr_nm:.2f} nm")
print(f"four-beam I_200 at pi/Omega = {four_beam(t_pi):.4f}")
print(f"four-beam I_200 at 100 bohr = {four_beam(100.0):.5f}")
print(f"thin four-beam intensity, two routes / one route = {route_gain:.3f}")
print(f"111-pair route sum, imaginary part = {pair_sum.imag:.6f} hartree^2")
print(f"311+111 route sum, imaginary part = {opposing.imag:.6f} hartree^2")
print(f"all-route sum, imaginary part = {route_sum.imag:.6f} hartree^2")
print(f"same sum from real-space integral = {space_sum.imag:.6f} hartree^2")
print(f"all-route sum / 111-pair sum = {(route_sum/pair_sum).real:.4f}")
print(f"number of beams in [011] calculation = {len(beams)}")
print("many-beam [011]: t (bohr), I_200 axis, I_200 Bragg tilt, I_(1,1,-1) axis")
for t in (50, 100, 200, 400, 600, 800, 1000):
    i = int(np.argmin(abs(scan - t)))
    print(f"  {t:5d}  {I_axis[i]:.3e}  {I_tilt[i]:.3e}  {I_111[i]:.3e}")
for label, data in (("axis", I_axis), ("Bragg tilt", I_tilt)):
    i = int(np.argmax(data))
    print(f"largest [011] I_200, {label}: {data[i]:.5f} at {scan[i]:.0f} bohr"
          f" = {scan[i]*bohr_nm:.2f} nm")
print(f"largest change of axis I_200 with more beams = {basis_error:.1e}")
print(f"largest axis I_200 without odd beams = {I_even.max():.1e}")
print(f"largest axis I_200 without the four 111 beams = {I_no111.max():.5f}")
print(f"largest [001] l=0 I_200, three tilts = {I_flat:.1e}")
print(f"largest [001] l=0 I_220 on axis = {I_220:.4f}")
print(f"one l=+-1 route product magnitude = {abs(products[0]):.6f} hartree^2")
print(f"sum of four such products, magnitude = {abs(products.sum()):.1e} hartree^2")
print("tests ok")
```

It prints:

```
lattice parameter a = 10.0 bohr = 0.5292 nm
atomic charge Z = 14; screening length R = 0.50 bohr
kinetic energy = 4000 hartree = 108.8 keV
Lorentz factor = 1.2130; wave number k = 94.085 1/bohr
structure factor sum, (1,1,-1): 4.000 -4.000 i
structure factor magnitude, 200: 4.9e-16
bond-centre sum magnitude, 200: 9.8e-16; 222: 16.00
fewest scatterings to 200 in [011]: 2; in [001], l=0: None
|V_111| = 0.19196 hartree; V_022 = -0.19662 hartree
|u| = 0.002475 1/bohr; W = -0.002535 1/bohr
delta = -0.000437 1/bohr; Omega = 0.004955 1/bohr
four-beam thickness pi/Omega = 634.1 bohr = 33.55 nm
four-beam I_200 at pi/Omega = 0.9952
four-beam I_200 at 100 bohr = 0.00360
thin four-beam intensity, two routes / one route = 4.000
111-pair route sum, imaginary part = -0.073700 hartree^2
311+111 route sum, imaginary part = 0.091599 hartree^2
all-route sum, imaginary part = -0.006561 hartree^2
same sum from real-space integral = -0.006561 hartree^2
all-route sum / 111-pair sum = 0.0890
number of beams in [011] calculation = 363
many-beam [011]: t (bohr), I_200 axis, I_200 Bragg tilt, I_(1,1,-1) axis
     50  1.752e-06  1.703e-06  1.738e-02
    100  3.581e-05  6.024e-06  7.188e-02
    200  2.659e-03  2.432e-03  1.600e-01
    400  2.357e-02  5.847e-02  4.027e-02
    600  5.612e-02  1.117e-01  7.982e-02
    800  6.173e-02  8.774e-02  6.789e-02
   1000  4.553e-02  3.447e-01  5.862e-02
largest [011] I_200, axis: 0.06173 at 800 bohr = 42.33 nm
largest [011] I_200, Bragg tilt: 0.34473 at 1000 bohr = 52.92 nm
largest change of axis I_200 with more beams = 2.6e-04
largest axis I_200 without odd beams = 4.7e-33
largest axis I_200 without the four 111 beams = 0.07706
largest [001] l=0 I_200, three tilts = 6.8e-31
largest [001] l=0 I_220 on axis = 0.1582
one l=+-1 route product magnitude = 0.036850 hartree^2
sum of four such products, magnitude = 2.1e-17 hartree^2
tests ok
```
